# Forward or backward launching in phonon Monte Carlo for small detectors: a numerical check

```python
"""Adjoint (backward) phonon Monte Carlo for the temperature of a tiny detector.

Result under test: for the linear steady phonon Boltzmann equation with
relaxation times, the detector's energy temperature equals the mean of
    integral of Q(x(t)) * chi_p / C_p dt
over ordinary phonon histories launched from the detector, group p being
chosen with probability C_p / C. Forward histories, launched from the heat
source with probabilities chi_p, give the same mean; with the heat shares used
here, a small detector and a larger source, their variance is far higher
when actual crossings of the detector are scored.

C_p heat capacity [J/(m^3 K)], v_p speed [nm/ps], tau_p lifetime [ps],
Q power density [W/m^3], chi_p share of heat released into group p.
Film: black sink at z = 0, diffuse lossless mirror at z = THICK. Lengths in nm.
"""
import numpy as np
from scipy.constants import h as PLANCK, k as BOLTZ
from scipy.special import erf

rng = np.random.default_rng(20417)
THICK = 200.0
T_REF = 300.0
HEAT_CAP = np.array([1.2e6, 0.3e6, 0.03e6])
SPEED = np.array([1.5, 5.0, 7.0])
MFP = np.array([20.0, 150.0, 1000.0])
TAU = MFP / SPEED
CHI = np.array([0.60, 0.35, 0.05])
C_TOT = HEAT_CAP.sum()
ENERGY_LAW = HEAT_CAP / C_TOT
COLLISION_LAW = (HEAT_CAP / TAU) / (HEAT_CAP / TAU).sum()
KAPPA = np.sum(HEAT_CAP * SPEED * 1e3 * MFP * 1e-9) / 3     # W/(m K)
Q_HOT = 5e17
PS = 1e-12
CHUNK = 25000


def box(center, edges):
    center, edges = np.array(center, float), np.array(edges, float)
    return center - edges / 2, center + edges / 2


def volume_m3(region):
    return np.prod(region[1] - region[0]) * 1e-27


def simulate(n, launch_box, launch_law, score_boxes, rates):
    """Follow n phonons to the sink; rates[b][p] is the score in K per ps."""
    scores = np.zeros((len(score_boxes), n))
    landing = np.zeros((2, n))
    flights = 0
    low, high = launch_box
    launch_steps = np.cumsum(launch_law)[:-1]
    collision_steps = np.cumsum(COLLISION_LAW)[:-1]
    for start in range(0, n, CHUNK):
        m = min(CHUNK, n - start)
        ident = np.arange(start, start + m)
        pos = low[:, None] + (high - low)[:, None] * rng.random((3, m))
        mode = np.searchsorted(launch_steps, rng.random(m))
        uz = 2 * rng.random(m) - 1
        while ident.size:
            m = ident.size
            flights += m
            phi = 2 * np.pi * rng.random(m)
            side = np.sqrt(1 - uz**2)
            direction = np.array([side * np.cos(phi), side * np.sin(phi), uz])
            inverse = 1 / direction
            free = rng.exponential(size=m) * MFP[mode]
            wall = np.where(uz > 0, THICK - pos[2], -pos[2]) * inverse[2]
            length = np.minimum(free, wall)
            for b, (lo, hi) in enumerate(score_boxes):
                one = (lo[:, None] - pos) * inverse
                two = (hi[:, None] - pos) * inverse
                enter = np.minimum(one, two).max(axis=0)
                leave = np.maximum(one, two).min(axis=0)
                chord = np.minimum(leave, length) - np.maximum(enter, 0)
                chord = np.maximum(chord, 0)
                scores[b, ident] += chord / SPEED[mode] * rates[b][mode]
            pos = pos + direction * length
            collided = free < wall
            alive = collided | (uz > 0)
            pos[2, ~collided & (uz > 0)] = THICK
            landing[:, ident[~alive]] = pos[:2, ~alive]
            fresh = np.searchsorted(collision_steps, rng.random(m))
            mode = np.where(collided, fresh, mode)[alive]
            u = rng.random(m)
            uz = np.where(collided, 2 * u - 1, -np.sqrt(u))[alive]
            pos = pos[:, alive]
            ident = ident[alive]
    return scores, flights / n, landing


def forward(n, source, power, detectors):
    rates = [np.full(3, power / (C_TOT * volume_m3(d)) * PS) for d in detectors]
    return simulate(n, source, CHI, detectors, rates)


def backward(n, source, density, detector):
    rates = [density * CHI / HEAT_CAP * PS]
    scores, cost, _ = simulate(n, detector, ENERGY_LAW, [source], rates)
    return summary(scores[0]) + (cost,)


def summary(score):
    """Mean, standard error, relative variance of one history."""
    mean, var = score.mean(), score.var(ddof=1)
    return mean, np.sqrt(var / score.size), var / mean**2


def agree(a, b, extra=0.0):
    return abs(a[0] - b[0]) < 4 * np.hypot(a[1], b[1]) + extra


# ---- deterministic slab solver: discrete ordinates, diamond differences ----
def slab_kernels(tau, cells):
    """Energy per cell caused by a unit isotropic source in each cell."""
    nodes, weights = np.polynomial.legendre.leggauss(12)
    nodes, weights = (nodes + 1) / 2, weights / 2
    unit = np.eye(cells) / 2
    dz = THICK / cells
    kernels = []
    for p in range(3):
        kernel = np.zeros((cells, cells))
        reflected = np.zeros(cells)
        half = 0.5 / tau[p]
        for upward in (True, False):
            order = range(cells) if upward else range(cells - 1, -1, -1)
            for mu, w in zip(nodes, weights):
                a = SPEED[p] * mu / dz
                inflow = np.zeros(cells) if upward else reflected
                for i in order:
                    outflow = ((a - half) * inflow + unit[i]) / (a + half)
                    kernel[i] += w * (inflow + outflow) / 2
                    inflow = outflow
                if upward:
                    reflected = reflected + 2 * w * mu * inflow
        kernels.append(kernel)
    return kernels


def slab_solve(kernels, tau, source):
    """source[p, cell] in J/(m^3 ps); returns energies and collision temperature."""
    cells = source.shape[1]
    matrix = np.eye(cells) * np.sum(HEAT_CAP / tau)
    rhs = np.zeros(cells)
    for p in range(3):
        matrix -= HEAT_CAP[p] / tau[p]**2 * kernels[p]
        rhs += kernels[p] @ source[p] / tau[p]
    t_coll = np.linalg.solve(matrix, rhs)
    energy = np.array([kernels[p] @ (HEAT_CAP[p] * t_coll / tau[p] + source[p])
                       for p in range(3)])
    return energy, t_coll


def slab_layers(cells):
    z = (np.arange(cells) + 0.5) * THICK / cells
    return z > 160, abs(z - 100) < 5


def slab_forward(kernels, tau, cells):
    hot, seen = slab_layers(cells)
    energy, t_coll = slab_solve(kernels, tau, np.outer(CHI * Q_HOT * PS, hot))
    return energy.sum(axis=0)[seen].mean() / C_TOT, t_coll[seen].mean()


def slab_backward(kernels, cells, law):
    hot, seen = slab_layers(cells)
    dz = THICK / cells
    energy, _ = slab_solve(kernels, TAU, np.outer(law, seen) / (seen.sum() * dz))
    return dz * np.sum((Q_HOT * PS * CHI / HEAT_CAP) @ energy[:, hot])


kernels = slab_kernels(TAU, 200)
slab_T, slab_Tc = slab_forward(kernels, TAU, 200)
slab_back = slab_backward(kernels, 200, ENERGY_LAW)
slab_back_c = slab_backward(kernels, 200, COLLISION_LAW)
assert abs(slab_back / slab_T - 1) < 1e-8
assert abs(slab_back_c / slab_Tc - 1) < 1e-8
slab_fine, _ = slab_forward(slab_kernels(TAU, 400), TAU, 400)
assert abs(slab_fine / slab_T - 1) < 3e-3      # grid error of the solver

# Absolute check of the particle code: laterally infinite heated layer.
layer = (np.array([-np.inf, -np.inf, 160.0]), np.array([np.inf, np.inf, 200.0]))
small = box((150, 0, 100), (10, 10, 10))
slab_mc = backward(40000, layer, Q_HOT, small)
assert agree(slab_mc, (slab_fine, 0.0), extra=3e-3 * slab_fine)


# ---- Fourier's law for the same film ----
def fourier(x, y, z, half_width):
    """Heat-kernel integral over s = diffusivity * time, in nm^2."""
    u = np.linspace(0, np.log(1e6), 3000)
    s = np.exp(u)
    root = np.sqrt(4 * s)
    lateral = np.ones_like(s)
    for c in (x, y):
        lateral *= (erf((half_width - c) / root) + erf((half_width + c) / root)) / 2
    k = (np.arange(400) + 0.5) * np.pi / THICK
    amp = 2 / THICK * np.sin(k * z) * (np.cos(k * 160) - np.cos(k * 200)) / k
    across = np.exp(-np.outer(s, k**2)) @ amp
    f = lateral * across * s
    return Q_HOT / KAPPA * 1e-18 * np.sum((f[1:] + f[:-1]) / 2) * (u[1] - u[0])


slab_fourier = Q_HOT * 40e-9 * 100e-9 / KAPPA
assert abs(fourier(0, 0, 100, np.inf) / slab_fourier - 1) < 1e-4
shrink = 0.002                                  # all mean free paths shortened
diffusive, _ = slab_forward(slab_kernels(TAU * shrink, 400), TAU * shrink, 400)
diffusive_ratio = diffusive * shrink / slab_fourier
assert abs(diffusive_ratio - 1) < 0.02          # remaining slip at the sink
fourier_T = fourier(150, 0, 100, 100.0)

# ---- three-dimensional example: both directions, several detector sizes ----
hot_spot = box((0, 0, 180), (200, 200, 40))
power = Q_HOT * volume_m3(hot_spot)
edges = [40.0, 20.0, 10.0]
detectors = [box((150, 0, 100), (a, a, a)) for a in edges]
n_fwd, n_back = 160000, 30000
fwd_scores, fwd_cost, landing = forward(n_fwd, hot_spot, power, detectors)
fwd = [summary(s) for s in fwd_scores]
back = [backward(n_back, hot_spot, Q_HOT, d) for d in detectors]
point = backward(n_back, hot_spot, Q_HOT, box((150, 0, 100), (0, 0, 0)))
for f, b in zip(fwd, back):
    assert agree(f, b)
gains = [f[2] * fwd_cost / (b[2] * b[3]) for f, b in zip(fwd, back)]
assert gains[2] > 10 and gains[2] > gains[1] > gains[0]
back_vars = [b[2] for b in back] + [point[2]]
assert max(back_vars) / min(back_vars) < 1.3
exponent = np.log(fwd[2][2] / fwd[0][2]) / np.log(edges[0] / edges[2])
assert 0.9 < exponent < 2.15                    # limits 1 and 2, plus noise

# Roles exchanged: small source, large detector, same total power.
swap_scores, swap_cost, _ = forward(30000, small, power, [hot_spot])
swap_fwd = summary(swap_scores[0])
swap_back = backward(60000, small, power / volume_m3(small), hot_spot)
assert agree(swap_fwd, swap_back)
swap_gain = swap_fwd[2] * swap_cost / (swap_back[2] * swap_back[3])
assert swap_gain < 0.2

# ---- sizes of neglected effects ----
peak = backward(20000, hot_spot, Q_HOT, box((0, 0, 180), (0, 0, 0)))
under = (abs(landing[0] - 150) < 50) & (abs(landing[1]) < 50)
flux = power * under.mean() / 1e-14             # W/m^2 through a 100 nm square
CONTACT = 2e8                                   # W/(m^2 K), rough typical value
contact_rise = flux / CONTACT
fluctuation = np.sqrt(BOLTZ * T_REF**2 / (C_TOT * volume_m3(small)))
wavelength = PLANCK * SPEED.max() * 1e3 / (BOLTZ * T_REF) * 1e9


def oscillator(temp, quantum=1.7):
    levels = quantum * np.arange(400)
    prob = np.exp(-levels / temp)
    prob /= prob.sum()
    mean = prob @ levels
    return mean, prob @ (levels - mean)**2


slope = (oscillator(1.0 + 1e-4)[0] - oscillator(1.0 - 1e-4)[0]) / 2e-4
assert abs(oscillator(1.0)[1] / slope - 1) < 1e-6   # var(E) = k T^2 dE/dT

# ---- report ----
for p in range(3):
    print(f"group {p+1}: C {HEAT_CAP[p]/1e6:.2f} J/(cm^3 K), v {SPEED[p]:.1f} nm/ps,"
          f" mfp {MFP[p]:.0f} nm, tau {TAU[p]:.2f} ps, chi {CHI[p]:.2f}")
print("energy launch probabilities:", np.round(ENERGY_LAW, 4))
print("collision probabilities:", np.round(COLLISION_LAW, 4))
print("score rate Q*chi/C by group [K/ps]:", np.round(Q_HOT*CHI/HEAT_CAP*PS, 4))
print(f"total heat capacity {C_TOT/1e6:.2f} J/(cm^3 K)")
print(f"bulk conductivity {KAPPA:.1f} W/(m K)")
print(f"film {THICK:.0f} nm, reference temperature {T_REF:.0f} K")
print(f"power density {Q_HOT/1e18:.2f} W/um^3, total power {power*1e3:.2f} mW")
print(f"slab, energy temperature: forward {slab_T:.5f} K, backward {slab_back:.5f} K")
print(f"slab, collision temperature: forward {slab_Tc:.5f} K,"
      f" backward {slab_back_c:.5f} K")
print(f"slab, refined grid {slab_fine:.4f} K")
print(f"slab, backward Monte Carlo {slab_mc[0]:.3f} +- {slab_mc[1]:.3f} K")
print(f"slab, Fourier {slab_fourier:.3f} K")
print(f"slab, Boltzmann/Fourier with mfp times {shrink}: {diffusive_ratio:.4f}")
print(f"histories: forward {n_fwd}, backward {n_back} per detector")
print(f"forward flights per history {fwd_cost:.1f}")
for a, f, b, g in zip(edges, fwd, back, gains):
    print(f"edge {a:.0f} nm: forward {f[0]:.3f} +- {f[1]:.3f} K, relative var {f[2]:.1f}")
    print(f"   backward {b[0]:.3f} +- {b[1]:.3f} K, relative var {b[2]:.2f},"
          f" flights {b[3]:.1f}, gain {g:.1f}")
print(f"point detector, backward {point[0]:.3f} +- {point[1]:.3f} K,"
      f" relative var {point[2]:.2f}")
print(f"forward variance exponent, edge 40 to 10 nm: {exponent:.2f}")
print(f"histories for 1% error, 10 nm: forward {fwd[2][2]*1e4:.2e},"
      f" backward {back[2][2]*1e4:.2e}")
print(f"Fourier at the detector centre {fourier_T:.3f} K")
print(f"Boltzmann/Fourier at the 10 nm detector {back[2][0]/fourier_T:.2f}")
print(f"roles exchanged: forward {swap_fwd[0]:.3f} +- {swap_fwd[1]:.3f} K,"
      f" relative var {swap_fwd[2]:.2f}")
print(f"   backward {swap_back[0]:.3f} +- {swap_back[1]:.3f} K,"
      f" relative var {swap_back[2]:.1f}, gain {swap_gain:.4f}")
print(f"hot-spot centre rise {peak[0]:.2f} +- {peak[1]:.2f} K,"
      f" relative to reference {peak[0]/T_REF:.3f}")
print(f"heat flux into sink below detector {flux/1e9:.2f} GW/m^2")
print(f"neglected contact rise {contact_rise:.1f} K"
      f" at rough conductance {CONTACT/1e6:.0f} MW/(m^2 K)")
print(f"thermal fluctuation in 10 nm cube {fluctuation:.2f} K (rms)")
print(f"thermal wavelength h*v/(k*T), fastest group {wavelength:.2f} nm")
print("done: every assertion held")
```

It prints:

```
group 1: C 1.20 J/(cm^3 K), v 1.5 nm/ps, mfp 20 nm, tau 13.33 ps, chi 0.60
group 2: C 0.30 J/(cm^3 K), v 5.0 nm/ps, mfp 150 nm, tau 30.00 ps, chi 0.35
group 3: C 0.03 J/(cm^3 K), v 7.0 nm/ps, mfp 1000 nm, tau 142.86 ps, chi 0.05
energy launch probabilities: [0.7843 0.1961 0.0196]
collision probabilities: [0.8981 0.0998 0.0021]
score rate Q*chi/C by group [K/ps]: [0.25   0.5833 0.8333]
total heat capacity 1.53 J/(cm^3 K)
bulk conductivity 157.0 W/(m K)
film 200 nm, reference temperature 300 K
power density 0.50 W/um^3, total power 0.80 mW
slab, energy temperature: forward 39.60459 K, backward 39.60459 K
slab, collision temperature: forward 40.02468 K, backward 40.02468 K
slab, refined grid 39.6045 K
slab, backward Monte Carlo 39.870 +- 0.308 K
slab, Fourier 12.739 K
slab, Boltzmann/Fourier with mfp times 0.002: 1.0053
histories: forward 160000, backward 30000 per detector
forward flights per history 45.8
edge 40 nm: forward 4.914 +- 0.094 K, relative var 58.2
   backward 5.095 +- 0.088 K, relative var 8.98, flights 41.2, gain 7.2
edge 20 nm: forward 4.827 +- 0.168 K, relative var 194.8
   backward 5.113 +- 0.088 K, relative var 8.91, flights 41.3, gain 24.2
edge 10 nm: forward 4.714 +- 0.312 K, relative var 701.1
   backward 5.142 +- 0.090 K, relative var 9.25, flights 41.3, gain 84.1
point detector, backward 5.038 +- 0.088 K, relative var 9.24
forward variance exponent, edge 40 to 10 nm: 1.79
histories for 1% error, 10 nm: forward 7.01e+06, backward 9.25e+04
Fourier at the detector centre 1.788 K
Boltzmann/Fourier at the 10 nm detector 2.88
roles exchanged: forward 4.840 +- 0.092 K, relative var 10.73
   backward 5.385 +- 0.466 K, relative var 449.1, gain 0.0196
hot-spot centre rise 34.31 +- 0.20 K, relative to reference 0.114
heat flux into sink below detector 2.28 GW/m^2
neglected contact rise 11.4 K at rough conductance 200 MW/(m^2 K)
thermal fluctuation in 10 nm cube 0.90 K (rms)
thermal wavelength h*v/(k*T), fastest group 1.12 nm
done: every assertion held
```
